**Built-in oxide field from two photoemission barriers**

For zero-field barriers \(\Phi_A\) and \(\Phi_B\) at metals A and B, the program tests the zero-bias field \(F=(\Phi_B-\Phi_A)/(ed)\) in a charge-free oxide of thickness \(d\), where \(e\) is the elementary charge. It asserts that this field agrees with a numerical energy minimum for charge transfer and with a finite-volume solution of Poisson's equation. The two-plate image energy is compared with a Green-function integral and then used to generate emission thresholds. From these thresholds the program recovers the built-in voltage, and it asserts that, for metals with negligible screening length, Schottky intercepts reproduce the barriers within 0.02 eV. Further assertions cover a charge sheet, an interlayer, screening in the metals, tunnelling through a parabolic barrier top and the propagation of random errors. The output gives 1.400 MV/cm for the ideal stack, with an uncertainty of 0.152 MV/cm for the chosen input errors. Raw thresholds at biases of ±1.2 V would give 1.042 MV/cm, while the chosen interlayer and metal screening reduce the oxide field to 1.129 and 1.000 MV/cm respectively.

## Numerical check

```python
"""
Result under test: two metals A and B with zero-field electron barriers
PHI_A and PHI_B to the conduction edge of a charge-free oxide of thickness D
have, at zero bias, the oxide field (PHI_B - PHI_A)/(e D), directed from A to B.

Energies are in eV, lengths in nm, potentials in V, internal fields in V/nm.
The coordinate runs from A to B. Bias is the voltage of B relative to A.
Threshold means barrier top minus the Fermi level of the emitting metal.
Material parameters other than the barriers and thickness are rough choices.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma

PHI_A, PHI_B, D = 2.4, 3.1, 5.0
PERM_OPT, PERM_STATIC, PERM_INTER = 4.0, 20.0, 4.0
MASS_RATIO, TEMPERATURE, BREAKDOWN = 0.2, 300.0, 5.0
INTERLAYER, SCREENING, SHEET = 0.3, 0.05, 0.01
OFFSET, EQUAL_BIAS = 1.0, 1.2
SIGMA_BARRIER, SIGMA_D = 0.05, 0.2
TO_MV_CM = 10.0

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9
COULOMB = E_OVER_EPS0 / (4 * np.pi)
HBAR2_OVER_M = const.hbar**2 / (MASS_RATIO * const.m_e * const.e) * 1e18

built_in_voltage = PHI_B - PHI_A
field = built_in_voltage / D


# Charge transfer: find the minimum energy for two different permittivities.
def transferred_density(permittivity):
    def energy(n):
        return 0.5 * n**2 * E_OVER_EPS0 * D / permittivity \
            - n * built_in_voltage
    return minimize_scalar(energy, bracket=(0.0, 0.1)).x


for permittivity in (PERM_INTER, PERM_STATIC):
    density = transferred_density(permittivity)
    assert abs(density * E_OVER_EPS0 / permittivity - field) < 1e-6
charge_uc_cm2 = density * const.e * 1e14 * 1e6


# Finite-volume Poisson solver; metals are included only if they screen
# over a finite length. The returned oxide field is in MV/cm.
def poisson_oxide_field(interlayer=0.0, sheet=0.0, screening=0.0):
    step = 0.005
    n_metal = 200 if screening > 0 else 0
    n_cells = round(D / step) + 2 * n_metal
    centre = (np.arange(n_cells) + 0.5 - n_metal) * step
    node = (np.arange(n_cells + 1) - n_metal) * step
    metal = (centre < 0) | (centre > D)
    perm = np.where(centre < interlayer, PERM_INTER, PERM_STATIC)
    perm[metal] = 1.0
    cell_screen = np.zeros(n_cells)
    if screening > 0:
        cell_screen[metal] = 1 / screening**2
    node_screen = 0.5 * (cell_screen[:-1] + cell_screen[1:])
    bulk = np.where(node < D / 2, 0.0, -built_in_voltage)
    rhs = step * node_screen * bulk[1:-1]
    rhs[n_cells // 2 - 1] += sheet * E_OVER_EPS0
    rhs[-1] -= perm[-1] * built_in_voltage / step
    bands = np.zeros((3, n_cells - 1))
    bands[0, 1:] = -perm[1:-1] / step
    bands[1] = (perm[:-1] + perm[1:]) / step + step * node_screen
    bands[2, :-1] = -perm[1:-1] / step
    inner = solve_banded((1, 1), bands, rhs)
    potential = np.concatenate(([0.0], inner, [-built_in_voltage]))
    return -np.diff(potential)[~metal] / step * TO_MV_CM


ideal = poisson_oxide_field()
assert np.max(np.abs(ideal - field * TO_MV_CM)) < 1e-6

charged = poisson_oxide_field(sheet=SHEET)
end_shift = SHEET * E_OVER_EPS0 / (2 * PERM_STATIC) * TO_MV_CM
assert abs(charged[0] - (field * TO_MV_CM - end_shift)) < 1e-6
assert abs(charged[-1] - (field * TO_MV_CM + end_shift)) < 1e-6

layered = poisson_oxide_field(interlayer=INTERLAYER)[-1]
layer_formula = built_in_voltage / (
    D - INTERLAYER + INTERLAYER * PERM_STATIC / PERM_INTER) * TO_MV_CM
assert abs(layered - layer_formula) < 1e-6

penetrated = poisson_oxide_field(screening=SCREENING)[500]
penetration_formula = built_in_voltage / (
    D + 2 * PERM_STATIC * SCREENING) * TO_MV_CM
# The grid resolves the short screening length to about 0.1 percent.
assert abs(penetrated / penetration_formula - 1) < 3e-3


# Image energy between two grounded metal plates.
def image_energy(x):
    s = x / D
    return COULOMB / (4 * PERM_OPT * D) * (
        digamma(s) + digamma(1 - s) + 2 * np.euler_gamma)


def image_energy_from_green_function(x):
    def integrand(k):
        top = np.exp(-2*k*x) + np.exp(-2*k*(D-x)) - 2*np.exp(-2*k*D)
        return top / np.expm1(-2*k*D)
    return COULOMB / (2 * PERM_OPT) * quad(integrand, 0, np.inf)[0]


for position in (0.5, 1.3, 2.5, 4.2):
    assert abs(image_energy(position)
               - image_energy_from_green_function(position)) < 1e-6


def barrier(x, bias):
    return PHI_A + (built_in_voltage - bias) * x / D + image_energy(x)


def barrier_top(bias):
    found = minimize_scalar(lambda x: -barrier(x, bias),
                            bounds=(1e-3, D - 1e-3), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, -found.fun


def threshold_a(bias):
    return barrier_top(bias)[1]


def threshold_b(bias):
    return barrier_top(bias)[1] + bias


# Recover the built-in voltage using only the generated thresholds.
def mismatch(v):
    return threshold_b(v - OFFSET) - threshold_a(v + OFFSET) - v


recovered = brentq(mismatch, 0.3, 1.1)
assert abs(recovered - built_in_voltage) < 1e-6
bias_a, bias_b = recovered + OFFSET, recovered - OFFSET
top_a, top_b = barrier_top(bias_a)[0], barrier_top(bias_b)[0]
assert abs(top_a + top_b - D) < 1e-5

# Schottky extrapolation at equal field magnitudes in both directions.
test_fields = np.linspace(0.1, 0.4, 7)
roots = np.sqrt(test_fields)
readings_a = [threshold_a(recovered + f * D) for f in test_fields]
readings_b = [threshold_b(recovered - f * D) for f in test_fields]
intercept_a = np.polyfit(roots, readings_a, 1)[1]
intercept_b = np.polyfit(roots, readings_b, 1)[1]
assert abs(intercept_a - PHI_A) < 0.02
assert abs(intercept_b - PHI_B) < 0.02
assert abs((intercept_b - intercept_a) / D - field) < 1e-5

raw_a, raw_b = threshold_a(EQUAL_BIAS), threshold_b(-EQUAL_BIAS)
raw_field = (raw_b - raw_a) / D
assert raw_field < 0.9 * field

zero_bias_threshold = threshold_a(0.0)
assert zero_bias_threshold > PHI_A + 0.3
assert barrier_top(0.0)[0] > D / 2
lowering_formula = np.sqrt(COULOMB * field / PERM_OPT)
lowering_numeric = PHI_B - zero_bias_threshold
assert abs(lowering_formula - lowering_numeric) < 0.01

# Dark tunnelling and the energy scale of tunnelling near the barrier top.
x_grid = np.linspace(1e-4, D - 1e-4, 40001)
positive_barrier = np.maximum(barrier(x_grid, bias_a), 0)
decay = np.sqrt(2 * positive_barrier / HBAR2_OVER_M)
wkb_exponent = 2 * np.sum(0.5 * (decay[1:] + decay[:-1]) * np.diff(x_grid))
dark_transmission = np.exp(-wkb_exponent)
dx = 1e-3
curvature = -(barrier(top_a + dx, bias_a) - 2 * barrier(top_a, bias_a)
              + barrier(top_a - dx, bias_a)) / dx**2
tunnel_width = np.sqrt(HBAR2_OVER_M * curvature) / (2 * np.pi)
depth = 0.1
turning = np.sqrt(2 * depth / curvature)
parabola_action = 2 * quad(lambda angle: np.sqrt(2 * depth / HBAR2_OVER_M)
                          * turning * np.cos(angle)**2,
                          -np.pi / 2, np.pi / 2)[0]
assert abs(parabola_action - depth / tunnel_width) < 1e-6
thermal_energy = const.k * TEMPERATURE / const.e

# Independent errors in both barriers and in thickness.
field_error = field * np.sqrt(2 * (SIGMA_BARRIER / built_in_voltage)**2
                              + (SIGMA_D / D)**2)
rng = np.random.default_rng(12)
count = 200000
sample = (rng.normal(PHI_B, SIGMA_BARRIER, count)
          - rng.normal(PHI_A, SIGMA_BARRIER, count)) \
    / rng.normal(D, SIGMA_D, count)
# Sampling noise and the nonlinear thickness dependence are below 2 percent.
assert abs(np.std(sample) / field_error - 1) < 0.02

print(f"Barrier at A: {PHI_A:.2f} eV")
print(f"Barrier at B: {PHI_B:.2f} eV")
print(f"Oxide thickness: {D:.2f} nm")
print(f"Built-in voltage magnitude: {built_in_voltage:.3f} V")
print(f"Built-in field, A to B: {field * TO_MV_CM:.3f} MV/cm")
print(f"Same field: {field:.3f} V/nm")
print(f"Flat-band bias of B relative to A: {built_in_voltage:.3f} V")
print(f"Static relative permittivity: {PERM_STATIC:.1f}")
print(f"Transferred charge magnitude: {charge_uc_cm2:.3f} uC/cm2")
print(f"Optical relative permittivity: {PERM_OPT:.1f}")
print(f"Zero-bias threshold, either metal: {zero_bias_threshold:.3f} eV")
print(f"Zero-bias top, distance from A: {barrier_top(0.0)[0]:.3f} nm")
print(f"Image lowering, one plate: {lowering_formula:.3f} eV")
print(f"Image lowering, two plates: {lowering_numeric:.3f} eV")
print(f"Voltage away from flat band: {OFFSET:.2f} V")
print(f"Oxide field there: {OFFSET / D * TO_MV_CM:.2f} MV/cm")
print(f"Bias for emission from A: {bias_a:.3f} V")
print(f"Threshold from A there: {threshold_a(bias_a):.3f} eV")
print(f"Bias for emission from B: {bias_b:.3f} V")
print(f"Threshold from B there: {threshold_b(bias_b):.3f} eV")
print(f"Recovered built-in voltage: {recovered:.4f} V")
print(f"Lowest field in Schottky fit: {test_fields[0]*TO_MV_CM:.2f} MV/cm")
print(f"Highest field in Schottky fit: {test_fields[-1]*TO_MV_CM:.2f} MV/cm")
print(f"Schottky intercept for A: {intercept_a:.3f} eV")
print(f"Schottky intercept for B: {intercept_b:.3f} eV")
print(f"Equal bias magnitude: {EQUAL_BIAS:.2f} V")
print(f"Field for A at equal bias: "
      f"{(EQUAL_BIAS-built_in_voltage)/D*TO_MV_CM:.2f} MV/cm")
print(f"Field for B at equal bias: "
      f"{(EQUAL_BIAS+built_in_voltage)/D*TO_MV_CM:.2f} MV/cm")
print(f"Raw threshold from A: {raw_a:.3f} eV")
print(f"Raw threshold from B: {raw_b:.3f} eV")
print(f"Wrong field from raw thresholds: {raw_field*TO_MV_CM:.3f} MV/cm")
print(f"Rough breakdown field: {BREAKDOWN:.1f} MV/cm")
print(f"Built-in / breakdown field: {field*TO_MV_CM/BREAKDOWN:.2f}")
print(f"Tunnelling mass: {MASS_RATIO:.2f} electron masses")
print(f"Dark WKB transmission from A: {dark_transmission:.1e}")
print(f"Barrier-top tunnelling width: {tunnel_width:.3f} eV")
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Thermal energy: {thermal_energy:.4f} eV")
print(f"Central positive sheet density: {SHEET*1e14:.1e} e/cm2")
print(f"End field at A with sheet: {charged[0]:.3f} MV/cm")
print(f"End field at B with sheet: {charged[-1]:.3f} MV/cm")
print(f"Interlayer thickness within total: {INTERLAYER:.2f} nm")
print(f"Interlayer relative permittivity: {PERM_INTER:.1f}")
print(f"High-k field with interlayer: {layered:.3f} MV/cm")
print(f"Metal screening length: {SCREENING:.3f} nm")
print(f"Oxide field with metal screening: {penetrated:.3f} MV/cm")
print(f"Uncertainty of each barrier: {SIGMA_BARRIER:.2f} eV")
print(f"Uncertainty of thickness: {SIGMA_D:.2f} nm")
print(f"Uncertainty of field: {field_error*TO_MV_CM:.3f} MV/cm")
print("finished without a failed check")
```

Output:

```
Barrier at A: 2.40 eV
Barrier at B: 3.10 eV
Oxide thickness: 5.00 nm
Built-in voltage magnitude: 0.700 V
Built-in field, A to B: 1.400 MV/cm
Same field: 0.140 V/nm
Flat-band bias of B relative to A: 0.700 V
Static relative permittivity: 20.0
Transferred charge magnitude: 2.479 uC/cm2
Optical relative permittivity: 4.0
Zero-bias threshold, either metal: 2.874 eV
Zero-bias top, distance from A: 4.206 nm
Image lowering, one plate: 0.224 eV
Image lowering, two plates: 0.226 eV
Voltage away from flat band: 1.00 V
Oxide field there: 2.00 MV/cm
Bias for emission from A: 1.700 V
Threshold from A there: 2.131 eV
Bias for emission from B: -0.300 V
Threshold from B there: 2.831 eV
Recovered built-in voltage: 0.7000 V
Lowest field in Schottky fit: 1.00 MV/cm
Highest field in Schottky fit: 4.00 MV/cm
Schottky intercept for A: 2.397 eV
Schottky intercept for B: 3.097 eV
Equal bias magnitude: 1.20 V
Field for A at equal bias: 1.00 MV/cm
Field for B at equal bias: 3.80 MV/cm
Raw threshold from A: 2.209 eV
Raw threshold from B: 2.730 eV
Wrong field from raw thresholds: 1.042 MV/cm
Rough breakdown field: 5.0 MV/cm
Built-in / breakdown field: 0.28
Tunnelling mass: 0.20 electron masses
Dark WKB transmission from A: 1.5e-13
Barrier-top tunnelling width: 0.077 eV
Temperature: 300 K
Thermal energy: 0.0259 eV
Central positive sheet density: 1.0e+12 e/cm2
End field at A with sheet: 1.355 MV/cm
End field at B with sheet: 1.445 MV/cm
Interlayer thickness within total: 0.30 nm
Interlayer relative permittivity: 4.0
High-k field with interlayer: 1.129 MV/cm
Metal screening length: 0.050 nm
Oxide field with metal screening: 1.000 MV/cm
Uncertainty of each barrier: 0.05 eV
Uncertainty of thickness: 0.20 nm
Uncertainty of field: 0.152 MV/cm
finished without a failed check
```
